# Do negative orbital-energy denominators give an excited determinant's saddle order?: a program that tests the result

```python
# Result under test: the saddle order of a stationary determinant is the number
# of negative eigenvalues of M = D + K (half the orbital-rotation Hessian), not
# the number of negative orbital-energy differences in D.
# Model: donor sites 1,2 and acceptor orbital 3; one alpha and one beta electron.
#   t: donor hopping, s: donor-acceptor hopping, eA: acceptor one-electron level
#   U: on-site repulsion, V: repulsion between donor sites, W: donor-acceptor
#   x, y: alpha and beta occupied orbitals; c: fraction of exact exchange
#   g, u: bonding and antibonding donor orbitals; a: acceptor orbital
# All energies are in eV.  Repulsion acts between site densities only.
import numpy as np
from scipy.linalg import null_space
from scipy.optimize import root

t, U, V, W0, eA0, s0 = 2.5, 10.0, 4.0, 2.5, 4.0, 0.1
g = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
u = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
a = np.array([0.0, 0.0, 1.0])


def model(W=W0, eA=eA0, s=s0, scale=1.0):
    h = np.array([[0, -t, -s], [-t, 0, -s], [-s, -s, eA]], float)
    gam = scale * np.array([[U, V, W], [V, U, W], [W, W, U]], float)
    return h, gam


def energy(x, y, h, gam, c=1.0):
    if c == 1.0:  # expectation value of the two-electron Hamiltonian matrix
        one = np.eye(3)
        H = np.kron(h, one) + np.kron(one, h) + np.diag(gam.ravel())
        psi = np.kron(x, y)
        return psi @ H @ psi
    n = x**2 + y**2
    exch = x**2 @ gam @ x**2 + y**2 @ gam @ y**2
    return x @ h @ x + y @ h @ y + 0.5 * n @ gam @ n - 0.5 * c * exch


def fock(x, y, h, gam, c):
    """Fock matrix for the spin whose occupied orbital is x."""
    return h + np.diag(gam @ (x**2 + y**2)) - c * gam * np.outer(x, x)


def relax(x0, y0, h, gam, c=1.0):
    """Stationary determinant nearest to the starting orbitals."""
    def residual(z):
        out = []
        for p, q in ((z[:3], z[3:]), (z[3:], z[:3])):
            fp = fock(p, q, h, gam, c) @ p
            out.append(fp - (p @ fp) / (p @ p) * p + (p @ p - 1) * p)
        return np.concatenate(out)
    sol = root(residual, np.concatenate([x0, y0]), tol=1e-13)
    assert np.max(np.abs(residual(sol.x))) < 1e-9
    x, y = sol.x[:3], sol.x[3:]
    assert abs(x @ x0) > 0.95 and abs(y @ y0) > 0.95
    return x / np.linalg.norm(x), y / np.linalg.norm(y)


def virtuals(x, y, h, gam, c):
    F = fock(x, y, h, gam, c)
    N = null_space(x[None, :])
    e, C = np.linalg.eigh(N.T @ F @ N)
    return N @ C, e - x @ F @ x


def eri(p, q, r, v, gam):
    return (p * q) @ gam @ (r * v)


def formula(x, y, h, gam, c=1.0):
    """Denominators, M from the derived kernel, and virtual orbitals."""
    A, dA = virtuals(x, y, h, gam, c)
    B, dB = virtuals(y, x, h, gam, c)
    D = np.concatenate([dA, dB])
    M = np.diag(D)
    for i in range(2):
        for j in range(2):
            for o, X, k in ((x, A, 0), (y, B, 2)):
                p, q = X[:, i], X[:, j]
                M[k+i, k+j] += ((2 - c) * eri(o, p, o, q, gam)
                                - c * eri(o, o, p, q, gam))
            M[i, 2+j] = 2 * eri(x, A[:, i], y, B[:, j], gam)
            M[2+j, i] = M[i, 2+j]
    return D, M, A, B


def numeric(x, y, A, B, h, gam, c=1.0, d=3e-4):
    """Half the Hessian by finite differences of the energy alone."""
    def E(k):
        p, q = x + A @ k[:2], y + B @ k[2:]
        return energy(p / np.linalg.norm(p), q / np.linalg.norm(q), h, gam, c)
    I = d * np.eye(4)
    M = np.zeros((4, 4))
    for i in range(4):
        for j in range(4):
            M[i, j] = (E(I[i]+I[j]) - E(I[i]-I[j]) - E(I[j]-I[i])
                       + E(-I[i]-I[j])) / (8 * d * d)
    return M


def analyse(x0, y0, h, gam, c=1.0):
    x, y = relax(x0, y0, h, gam, c)
    D, M, A, B = formula(x, y, h, gam, c)
    Mn = numeric(x, y, A, B, h, gam, c)
    assert np.max(np.abs(M - Mn)) < 1e-4  # finite-difference truncation
    if c == 1.0:  # diagonal curvature is a difference of determinant energies
        E0 = energy(x, y, h, gam)
        jump = [energy(A[:, i], y, h, gam) - E0 for i in range(2)]
        jump += [energy(x, B[:, i], h, gam) - E0 for i in range(2)]
        assert np.allclose(jump, np.diag(M), atol=1e-8)
    ev = np.linalg.eigvalsh(Mn)
    return dict(x=x, y=y, D=D, M=M, ev=ev, E=energy(x, y, h, gam, c),
                count=int(np.sum(D < 0)), order=int(np.sum(ev < 0)))


def row(v):
    return " ".join(f"{z:8.3f}" for z in v)


dets = {"g2 (aufbau)": (g, g), "charge transfer": (a, g),
        "local excitation": (u, g), "u2 (double)": (u, u)}
print(f"inputs (eV): t={t} U={U} V={V} W={W0} eA={eA0} s={s0}")

print("Relaxed determinants, Hartree-Fock, s as given; energies in eV")
h, gam = model()
pairs = []
for name, (p, q) in dets.items():
    r = analyse(p, q, h, gam)
    pairs.append((r["count"], r["order"]))
    print(f"{name}: E = {r['E']:.3f} eV")
    print("  denominators (2 alpha, 2 beta), eV:", row(r["D"]))
    print("  eigenvalues of M, eV:              ", row(r["ev"]))
    print(f"  negative denominators = {r['count']}, saddle order = {r['order']}")
assert pairs == [(0, 1), (0, 1), (2, 2), (4, 3)]

# Pair analysis without donor-acceptor hopping: alpha hole g, alpha particle p
print("Alpha pair (empty g, occupied p), s = 0; energies in eV")
h, gam = model(s=0.0)
for name, p in (("charge transfer, p=a", a), ("local, p=u", u)):
    F = fock(p, g, h, gam, 1.0)
    D = g @ F @ g - p @ F @ p
    J, K = eri(p, p, g, g, gam), eri(p, g, p, g, gam)
    omega = energy(p, g, h, gam) - energy(g, g, h, gam)
    assert abs(D - (J - K - omega)) < 1e-10
    assert (D > 0) == (omega < J - K)
    print(f"{name}: omega={omega:.3f} J={J:.3f} K_x={K:.3f} "
          f"J-K_x={J-K:.3f} D={D:.3f} curvature={-omega:.3f}")

# Coupled alpha and beta rotations between g and u
for name, p, sign in (("g2", g, 1), ("u2", u, -1)):
    ev = analyse(p, p, h, gam)["ev"]
    found = []
    for target in (sign*2*t + (U - V), sign*2*t - (U - V)):
        k = np.argmin(np.abs(ev - target))
        assert abs(ev[k] - target) < 1e-4
        found.append(ev[k])
    print(f"{name}, s=0: in-phase {found[0]:.3f} eV, "
          f"out-of-phase {found[1]:.3f} eV")
    # the in-phase direction keeps both spins in the same orbital
    d = 1e-3
    other = u if p is g else g
    def tied(k):
        z = np.cos(k) * p + np.sin(k) * other
        return energy(z, z, h, gam)
    tied_curv = (tied(d) - 2*tied(0) + tied(-d)) / (4 * d * d)
    assert abs(tied_curv - found[0]) < 1e-3  # finite-difference truncation

# Distance dependence: acceptor level next to the neutral donor, eA+2W, fixed
level = eA0 + 2 * W0
hf, gf = model(W=0.0, eA=level, s=0.0)
G = energy(a, g, hf, gf) - energy(g, g, hf, gf)
print(f"Distance scan, s=0: eA+2W={level:.3f} eV, G={G:.3f} eV, "
      f"G/2={G/2:.3f} eV")
for W in (3.0, 2.5, 2.0, 1.0):
    hw, gw = model(W=W, eA=level - 2 * W, s=0.0)
    r = analyse(a, g, hw, gw)
    omega = energy(a, g, hw, gw) - energy(g, g, hw, gw)
    assert abs(omega - (G - W)) < 1e-10
    assert abs(r["D"][0] - (2 * W - G)) < 1e-10
    assert r["order"] == 1 and r["count"] == (0 if W > G / 2 else 1)
    print(f"  W={W:.2f} eV: eA={level-2*W:.2f} omega={omega:.3f} "
          f"D={r['D'][0]:.3f} eV, count={r['count']}, order={r['order']}")

# Weak interaction: the count must be right when the kernel norm is small
scale = 0.05
print(f"All repulsions multiplied by {scale}, s as given")
h, gam = model(scale=scale)
for name, (p, q) in dets.items():
    r = analyse(p, q, h, gam)
    norm = np.linalg.norm(r["M"] - np.diag(r["D"]), 2)
    gap = np.min(np.abs(r["D"]))
    assert norm < gap and r["count"] == r["order"]
    print(f"  {name}: kernel norm={norm:.3f} eV, min|D|={gap:.3f} eV, "
          f"count={r['count']}, order={r['order']}")

# Functional without exact exchange: Hartree energy, self-repulsion retained
h, gam = model(s=0.0)
r0 = analyse(a, g, h, gam, c=0.0)
r1 = analyse(a, g, h, gam, c=1.0)
k0, k1 = r0["M"][0, 0] - r0["D"][0], r1["M"][0, 0] - r1["D"][0]
assert abs(k0) < 1e-10 and abs(k1 + W0) < 1e-10
print("Charge-transfer pair kernel, s=0:")
print(f"  no exchange {abs(k0):.3f} eV, Hartree-Fock {k1:.3f} eV")
h, gam = model()
r = analyse(a, g, h, gam, c=0.0)
assert r["count"] == r["order"] == 2
print("Charge transfer without exchange, s as given:")
print("  denominators, eV:    ", row(r["D"]))
print("  eigenvalues of M, eV:", row(r["ev"]))
print(f"  count={r['count']}, order={r['order']}")

print("all assertions hold")
```

Output:

```
inputs (eV): t=2.5 U=10.0 V=4.0 W=2.5 eA=4.0 s=0.1
Relaxed determinants, Hartree-Fock, s as given; energies in eV
g2 (aufbau): E = 1.980 eV
  denominators (2 alpha, 2 beta), eV:    4.575    9.003    4.575    9.003
  eigenvalues of M, eV:                 -0.962    1.964    2.187   10.982
  negative denominators = 0, saddle order = 1
charge transfer: E = 4.009 eV
  denominators (2 alpha, 2 beta), eV:    0.479    5.496    9.001   16.444
  eigenvalues of M, eV:                 -2.021    2.904    5.086   13.944
  negative denominators = 0, saddle order = 1
local excitation: E = 6.990 eV
  denominators (2 alpha, 2 beta), eV:   -1.034   -0.407    4.520    9.003
  eigenvalues of M, eV:                 -7.800   -2.938    2.020    7.807
  negative denominators = 2, saddle order = 2
u2 (double): E = 12.000 eV
  denominators (2 alpha, 2 beta), eV:   -1.037   -0.463   -1.037   -0.463
  eigenvalues of M, eV:                -11.002   -3.005   -2.997    1.005
  negative denominators = 4, saddle order = 3
Alpha pair (empty g, occupied p), s = 0; energies in eV
charge transfer, p=a: omega=2.000 J=2.500 K_x=0.000 J-K_x=2.500 D=0.500 curvature=-2.000
local, p=u: omega=5.000 J=7.000 K_x=3.000 J-K_x=4.000 D=-1.000 curvature=-5.000
g2, s=0: in-phase 11.000 eV, out-of-phase -1.000 eV
u2, s=0: in-phase 1.000 eV, out-of-phase -11.000 eV
Distance scan, s=0: eA+2W=9.000 eV, G=4.500 eV, G/2=2.250 eV
  W=3.00 eV: eA=3.00 omega=1.500 D=1.500 eV, count=0, order=1
  W=2.50 eV: eA=4.00 omega=2.000 D=0.500 eV, count=0, order=1
  W=2.00 eV: eA=5.00 omega=2.500 D=-0.500 eV, count=1, order=1
  W=1.00 eV: eA=7.00 omega=3.500 D=-2.500 eV, count=1, order=1
All repulsions multiplied by 0.05, s as given
  g2 (aufbau): kernel norm=0.500 eV, min|D|=5.203 eV, count=0, order=0
  charge transfer: kernel norm=0.201 eV, min|D|=1.153 eV, count=2, order=2
  local excitation: kernel norm=0.500 eV, min|D|=1.404 eV, count=1, order=1
  u2 (double): kernel norm=0.500 eV, min|D|=1.403 eV, count=2, order=2
Charge-transfer pair kernel, s=0:
  no exchange 0.000 eV, Hartree-Fock -2.500 eV
Charge transfer without exchange, s as given:
  denominators, eV:       -9.504   -4.502    5.002    9.504
  eigenvalues of M, eV:   -9.499   -4.501    9.510   11.001
  count=2, order=2
all assertions hold
```
